# Fisher's concentration profile along an isolated grain boundary: test program

```python
# Result under test: Fisher's approximate grain-boundary concentration
#   c_b/c0 = exp(-kappa*y), kappa = (4 D/(pi t))**(1/4) / sqrt(delta*D_b)
# for constant surface concentration c0 and unit segregation.
# D: crystal diffusivity, D_b: boundary diffusivity, delta: boundary width,
# y: depth, t: time, x: lateral distance from the boundary face.
# The history-corrected lateral model has c_b/c0 = G(s), s = pi**(1/4)*kappa*y.
# Internal units are nm and s; concentrations are divided by c0.
import numpy as np
import mpmath as mp
from scipy import constants
from scipy.integrate import quad, solve_bvp
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh
from scipy.sparse import diags, kron, csc_matrix
from scipy.sparse.linalg import splu
from scipy.special import erfc, gamma

CM2_TO_NM2 = 1e14
D_cm, Db_cm = 1e-16, 1e-12
D, Db = D_cm * CM2_TO_NM2, Db_cm * CM2_TO_NM2
delta, time = 0.5, 3600.0
film, column = 500.0, 40.0
anneal_C, use_C, activation_eV = 900.0, 400.0, 2.5
depths = np.array([150.0, 300.0, 500.0])
reach = np.sqrt(D * time)
kappa = (4 * D / (np.pi * time))**0.25 / np.sqrt(delta * Db)
beta = Db * delta / (2 * D * reach)
fisher = np.exp(-kappa * depths)


def stiffness_and_widths(nodes):
    """Linear-element stiffness and lumped control widths."""
    h = np.diff(nodes)
    main = np.r_[1 / h, 0] + np.r_[0, 1 / h]
    stiff = diags([-1 / h, main, -1 / h], [-1, 0, 1], format="csc")
    widths = (np.r_[h, 0] + np.r_[0, h]) / 2
    return stiff, widths


def solve_slab_model(end_time=time, half_spacing=60.0, depth=2000.0,
                     crystal_axial=1.0, storage=1.0, boundary_D=Db,
                     segregation=1.0):
    """Crystal plus thin slab; returns depth nodes and crystal-side value at
    the slab face. crystal_axial=0 leaves only lateral crystal diffusion."""
    nx, ny, stretch = 44, 110, 5.0
    x = half_spacing * np.sinh(stretch * np.linspace(0, 1, nx + 1))
    x /= np.sinh(stretch)
    y = depth * np.sinh(stretch * np.linspace(0, 1, ny + 1))
    y /= np.sinh(stretch)
    kx, wx = stiffness_and_widths(x)
    ky, wy = stiffness_and_widths(y)
    ky, wy = ky[1:, 1:], wy[1:]
    slab = np.zeros(nx + 1)
    slab[0] = segregation * delta / 2
    axial = D * crystal_axial * wx + boundary_D * slab
    K = csc_matrix(D * kron(kx, diags(wy)) + kron(diags(axial), ky))
    M = kron(diags(wx + storage * slab), diags(wy), format="csc")
    surface = np.zeros(ny)
    surface[0] = 1 / (y[1] - y[0])
    source = np.kron(axial, surface)
    c = np.zeros(source.size)
    g = 1 - 1 / np.sqrt(2)          # second-order, L-stable time stepping
    levels, steps = 10, 10
    spans = [end_time / 2**levels]
    spans += [end_time / 2**j for j in range(levels, 0, -1)]
    for span in spans:
        h = span / steps
        lu = splu(csc_matrix(M + g * h * K), permc_spec="MMD_AT_PLUS_A")
        for _ in range(steps):
            k1 = lu.solve(source - K @ c)
            k2 = lu.solve(source - K @ (c + (1 - g) * h * k1))
            c = c + h * ((1 - g) * k1 + g * k2)
    return y, np.r_[1.0, c[:ny]]


def at_depth(profile, where):
    y, c = profile
    low = np.flatnonzero(c < 1e-10)
    n = low[0] if low.size else len(c)
    return np.exp(CubicSpline(y[:n], np.log(c[:n]))(where))


# Series for G and its derivatives; high precision controls cancellation.
mp.mp.dps = 120
series = []
for order in range(3):
    coeff = [(-1)**(n + order) * mp.rgamma(1 - mp.mpf(n + order) / 4)
             / mp.factorial(n) for n in range(700)]
    series.append(coeff[::-1])


def G(s, order=0):
    if s > 60:
        return 0.0                  # below 1e-40, negligible here
    return float(mp.polyval(series[order], mp.mpf(float(s))))


# Wall flux from a discretized lateral diffusion problem.
grid = np.linspace(0, 60, 601)
k1d, w1d = stiffness_and_widths(grid)
root_w = np.sqrt(w1d[1:])
A = k1d.toarray()[1:, 1:] / root_w[:, None] / root_w[None, :]
rates, modes = eigh(A)
# Deviation from the final uniform state decays mode by mode.
amplitude = modes.T @ root_w
deviation = modes @ (np.exp(-D * rates * time) * amplitude) / root_w
wall_flux = D * deviation[0] / grid[1]
flux_formula = np.sqrt(D / (np.pi * time))
assert abs(wall_flux / flux_formula - 1) < 2e-3

# Boundary balance solved with that numerical flux, without the exponential.
sink = 2 * wall_flux / (delta * Db)
mesh = np.linspace(0, 2000, 201)
bvp = solve_bvp(lambda y, u: np.vstack((u[1], sink * u[0])),
                lambda left, right: np.array([left[0] - 1, right[0]]),
                mesh, np.zeros((2, mesh.size)), tol=1e-6, max_nodes=10000)
assert bvp.success
assert np.allclose(bvp.sol(depths)[0], fisher, rtol=5e-3)

# History-corrected solution against Laplace inversion.
s_depth = np.pi**0.25 * kappa * depths
history = np.array([G(s) for s in s_depth])
with mp.workdps(20):
    for s, value in zip(s_depth, history):
        inverse = mp.invertlaplace(
            lambda p: mp.exp(-mp.mpf(float(s)) * p**mp.mpf("0.25")) / p,
            1, method="talbot")
        assert abs(float(inverse) / value - 1) < 1e-6

# Duhamel flux by quadrature against boundary curvature.
leak_ratio = []
for s, value in zip(s_depth, history):
    def integrand(v, s=s):
        tau = 1 - v * v
        if tau <= (s / 60)**4:
            return 0.0
        growth = -G(s * tau**-0.25, 1) * s * tau**-1.25 / 4
        return 2 * growth / np.sqrt(np.pi)
    flux = quad(integrand, 0, 1, epsabs=1e-9, epsrel=1e-7)[0]
    assert abs(flux / G(s, 2) - 1) < 1e-5
    leak_ratio.append(flux * np.sqrt(np.pi) / value)
assert min(leak_ratio) > 1

# Upper bound, small-depth slope and large-depth tail.
for s in np.linspace(0.05, 20, 80):
    assert G(s) < np.exp(-s / np.pi**0.25)
small = 1e-5
assert abs((1 - G(small)) / small - 1 / gamma(0.75)) < 1e-5
tail_slope = -G(55, 1) / G(55)
# The omitted algebraic prefactor changes this slope by less than 1 percent.
assert abs(tail_slope / (55 / 4)**(1 / 3) - 1) < 0.01

# Two-dimensional solver: uniform-diffusion limit, lateral limit and scaling.
uniform = solve_slab_model(depth=200.0, boundary_D=D)
assert np.max(np.abs(uniform[1] - erfc(uniform[0] / (2 * reach)))) < 5e-3
lateral = solve_slab_model(crystal_axial=0, storage=0)
lateral_c = at_depth(lateral, depths)
# Discretization gives an error of about 0.3 percent at the greatest depth.
assert np.allclose(lateral_c, history, rtol=0.02)
early = solve_slab_model(end_time=time / 16, crystal_axial=0, storage=0)
early_c = float(at_depth(early, film / 2))
assert abs(early_c / lateral_c[-1] - 1) < 0.02

# Neglected effects, added or changed separately.
stored_c = at_depth(solve_slab_model(crystal_axial=0), depths)
full_c = at_depth(solve_slab_model(), depths)
column_c = float(at_depth(solve_slab_model(half_spacing=column / 2), film))
narrow = 10.0
narrow_c = float(at_depth(solve_slab_model(half_spacing=narrow / 2), film))
blocked_c = float(solve_slab_model(depth=film)[1][-1])
segregation = 5.0
segregated_c = float(at_depth(solve_slab_model(segregation=segregation), film))
assert np.all(stored_c < lateral_c)
assert np.all(full_c > stored_c)
assert narrow_c > full_c[-1]
assert blocked_c > full_c[-1]
assert segregated_c > full_c[-1]

slope = np.log(full_c[0] / full_c[-1]) / (depths[-1] - depths[0])
apparent = np.sqrt(4 * D / (np.pi * time)) / slope**2
slab_drop = 1 - np.cos(kappa * delta / 2)

# Lattice penetration in a severe hypothetical case: ten years at 400 C.
k_eV = constants.k / constants.e
T_anneal = anneal_C + constants.zero_Celsius
T_use = use_C + constants.zero_Celsius
D_use_cm = D_cm * np.exp(-activation_eV / k_eV * (1 / T_use - 1 / T_anneal))
ten_years = 10 * constants.year
reach_use = np.sqrt(D_use_cm * CM2_TO_NM2 * ten_years)

print("Cu in TiN: rough model inputs; concentrations are c/c0")
print(f"anneal temperature = {anneal_C:.0f} C; time = {time:.0f} s")
print(f"crystal diffusivity D = {D_cm:.1e} cm2/s")
print(f"boundary diffusivity D_b = {Db_cm:.1e} cm2/s")
print(f"boundary width delta = {delta:.2f} nm")
print(f"film thickness = {film:.0f} nm; column width = {column:.0f} nm")
print(f"lateral length sqrt(Dt) = {reach:.3f} nm")
print(f"sqrt(Dt)/delta = {reach/delta:.2f} (dimensionless)")
print(f"beta = {beta:.2f} (dimensionless)")
print(f"kappa^2 D t = {kappa**2*D*time:.3e} (dimensionless)")
print(f"wall flux/c0, numerical = {wall_flux:.6e} nm/s")
print(f"wall flux/c0, formula = {flux_formula:.6e} nm/s")
print(f"Fisher kappa = {kappa:.6f} 1/nm")
print(f"Fisher decay length = {1/kappa:.2f} nm = {1e-3/kappa:.4f} um")
print(f"relative drop across half slab, Fisher leakage = {slab_drop:.2e} (dimensionless)")
for i, y in enumerate(depths):
    print(f"depth {y:.0f} nm: kappa*y = {kappa*y:.4f}, s = {s_depth[i]:.4f}")
    print(f"  Fisher c/c0 = {fisher[i]:.5f}")
    print(f"  history-corrected G = {history[i]:.5f}")
    print(f"  Fisher excess over G = {100*(fisher[i]/history[i]-1):.1f} %")
    print(f"  true/Fisher leakage at same c_b = {leak_ratio[i]:.3f}")
    print(f"  numerical lateral, no storage c/c0 = {lateral_c[i]:.5f}")
    print(f"  numerical lateral, with storage c/c0 = {stored_c[i]:.5f}")
    print(f"  numerical full isolated slab c/c0 = {full_c[i]:.5f}")
print(f"time/16, depth {film/2:.0f} nm: lateral c/c0 = {early_c:.5f}")
print(f"initial slope in s: G {1/gamma(.75):.4f}, Fisher {np.pi**-.25:.4f}")
print(f"At {film:.0f} nm, changes to the full isolated slab model:")
print(f"  column width {column:.0f} nm: c/c0 = {column_c:.5f}")
print(f"  column width {narrow:.0f} nm: c/c0 = {narrow_c:.5f}")
print(f"  blocking back interface: c/c0 = {blocked_c:.5f}")
print(f"  segregation {segregation:.0f}: crystal-side c/c0 = {segregated_c:.5f}")
print(f"input delta*D_b = {delta*Db:.2f} nm3/s")
print(f"delta*D_b from Fisher slope, 150-500 nm = {apparent:.2f} nm3/s")
print(f"inferred/input delta*D_b = {apparent/(delta*Db):.3f}")
print(f"rough lattice activation energy = {activation_eV:.1f} eV")
print(f"D at {use_C:.0f} C = {D_use_cm:.2e} cm2/s")
print(f"sqrt(Dt) at {use_C:.0f} C, 10 years = {reach_use:.3f} nm")
print(f"its ratio to delta = {reach_use/delta:.3f} (dimensionless)")
print("no test failed")
```

Printed output:

```
Cu in TiN: rough model inputs; concentrations are c/c0
anneal temperature = 900 C; time = 3600 s
crystal diffusivity D = 1.0e-16 cm2/s
boundary diffusivity D_b = 1.0e-12 cm2/s
boundary width delta = 0.50 nm
film thickness = 500 nm; column width = 40 nm
lateral length sqrt(Dt) = 6.000 nm
sqrt(Dt)/delta = 12.00 (dimensionless)
beta = 416.67 (dimensionless)
kappa^2 D t = 1.354e-03 (dimensionless)
wall flux/c0, numerical = 9.402996e-04 nm/s
wall flux/c0, formula = 9.403160e-04 nm/s
Fisher kappa = 0.006133 1/nm
Fisher decay length = 163.05 nm = 0.1631 um
relative drop across half slab, Fisher leakage = 1.18e-06 (dimensionless)
depth 150 nm: kappa*y = 0.9199, s = 1.2247
  Fisher c/c0 = 0.39854
  history-corrected G = 0.34277
  Fisher excess over G = 16.3 %
  true/Fisher leakage at same c_b = 1.381
  numerical lateral, no storage c/c0 = 0.34253
  numerical lateral, with storage c/c0 = 0.33765
  numerical full isolated slab c/c0 = 0.33828
depth 300 nm: kappa*y = 1.8399, s = 2.4495
  Fisher c/c0 = 0.15884
  history-corrected G = 0.10357
  Fisher excess over G = 53.4 %
  true/Fisher leakage at same c_b = 1.729
  numerical lateral, no storage c/c0 = 0.10340
  numerical lateral, with storage c/c0 = 0.09897
  numerical full isolated slab c/c0 = 0.09920
depth 500 nm: kappa*y = 3.0665, s = 4.0825
  Fisher c/c0 = 0.04659
  history-corrected G = 0.01781
  Fisher excess over G = 161.6 %
  true/Fisher leakage at same c_b = 2.157
  numerical lateral, no storage c/c0 = 0.01776
  numerical lateral, with storage c/c0 = 0.01596
  numerical full isolated slab c/c0 = 0.01600
time/16, depth 250 nm: lateral c/c0 = 0.01775
initial slope in s: G 0.8160, Fisher 0.7511
At 500 nm, changes to the full isolated slab model:
  column width 40 nm: c/c0 = 0.01600
  column width 10 nm: c/c0 = 0.02296
  blocking back interface: c/c0 = 0.03205
  segregation 5: crystal-side c/c0 = 0.16769
input delta*D_b = 50.00 nm3/s
delta*D_b from Fisher slope, 150-500 nm = 24.75 nm3/s
inferred/input delta*D_b = 0.495
rough lattice activation energy = 2.5 eV
D at 400 C = 1.05e-24 cm2/s
sqrt(Dt) at 400 C, 10 years = 0.182 nm
its ratio to delta = 0.365 (dimensionless)
no test failed
```
